# Exchange in the electron gas: dropping the assumption $T=0$

The first-order self-energy of the electron gas is calculated with a sharp Fermi sphere, that is, at zero temperature. This page locates the step that uses this assumption, repeats it at a temperature small compared with the Fermi temperature, and evaluates the corrections at the density of aluminium. The infinite slope of the self-energy at $k_F$ becomes a finite slope that grows as $\ln(1/T)$ on cooling, and the exchange energy acquires a term in $T^2\ln T$.

## Model and conventions

We keep the following premises throughout.

- The electrons are nonrelativistic and spin-unpolarized, with free energies $\varepsilon_k=\hbar^2k^2/2m$. The system is in the thermodynamic limit.
- The density $n=k_F^3/3\pi^2$ is fixed, and a rigid uniform positive background of the same density makes the system neutral. This relation defines $k_F$, and with it $E_F=\hbar^2k_F^2/2m$ and $v_F=\hbar k_F/m$, at every temperature.
- The interaction is the bare Coulomb potential in Gaussian units. We write it as $V(q)=4\pi e^2/(q^2+\kappa^2)$ and let $\kappa\to0$ after the background has been included.
- We work to first order in $e^2$, so the internal lines of the diagrams are free propagators.

With the Bohr radius $a_0$, the density parameter $r_s$ is given by $k_Fa_0=(9\pi/4)^{1/3}/r_s$. Temperature and interaction strength are measured by

$$
\theta=\frac{k_BT}{E_F},\qquad g=\frac{e^2}{\pi\hbar v_F}=\frac{1}{\pi k_Fa_0},
$$

so that $e^2k_F/\pi=2gE_F$. The assumption under study is $\theta=0$, and we replace it by $\theta\ll1$. Energies, free energies and entropies are per electron. We write $x=k/k_F$, use $\gamma$ for Euler's constant, and abbreviate

$$
L(a,b)=\ln\left|\frac{a+b}{a-b}\right|=\ln\frac{(a+b)^2}{|a^2-b^2|}.
$$

## Where the assumption enters

There are two first-order self-energy diagrams, the tadpole and the exchange diagram. Since the interaction is instantaneous, each contains one fermion line with both ends at the same time. Measure frequencies as energies and put $\xi_q=\varepsilon_q-\mu$, where $\mu$ is the chemical potential of the free gas. At $T=0$ the propagator is $G_0(q,\omega)=1/(\omega-\xi_q+i0^+\,\mathrm{sgn}\,\xi_q)$. Closing the frequency contour in the upper half plane picks up the pole when $\xi_q<0$, so the equal-time line is the occupation number

$$
f_q=-i\int\frac{d\omega}{2\pi}\,\exp(i\omega0^+)\,G_0(q,\omega)=\Theta(k_F-q).\tag{1}
$$

The step function $\Theta$ is where zero temperature enters. At $T>0$ the integral becomes a sum over the Matsubara frequencies $\omega_l=(2l+1)\pi k_BT$, and the line is the Fermi function:

$$
f_q=k_BT\sum_l\frac{\exp(i\omega_l0^+)}{i\omega_l-\xi_q}=\frac{1}{\exp(\xi_q/k_BT)+1}.\tag{2}
$$

We now evaluate the diagrams for a general $f_q$, so that either form can be inserted.

**The tadpole** equals $V(0)\sum_{\mathrm{spin}}\int f_q\,d^3q/(2\pi)^3=V(0)\,n$. The background contributes the potential energy $-V(0)\,n$. The cancellation depends on the total density and not on the shape of $f_q$, so it holds at any temperature.

**The exchange diagram** has no closed loop and no spin sum. The angular integral is $\int_{-1}^{1}d(\cos\vartheta)/|\mathbf k-\mathbf q|^2=L(k,q)/kq$, which gives

$$
\Sigma_x(k)=-\int\frac{d^3q}{(2\pi)^3}\,\frac{4\pi e^2}{|\mathbf k-\mathbf q|^2}\,f_q=-\frac{e^2}{\pi k}\int_0^\infty dq\;q\,f_q\,L(k,q).\tag{3}
$$

Closing this diagram with a second fermion line gives the first-order term of the grand potential $\Omega$, with a sum over the two spin states and a factor $\tfrac12$ against double counting. The direct term again cancels against the background. At fixed particle number $N$, the free energy $\Omega+\mu N$ is stationary with respect to $\mu$, so a shift of the chemical potential of order $e^2$ affects it at order $e^4$. The first-order free energy per electron is therefore the closed diagram evaluated with the free $\mu$:

$$
F_x=\frac1n\int\frac{d^3k}{(2\pi)^3}\,f_k\,\Sigma_x(k)=-\frac{3e^2}{2\pi k_F^3}\int_0^\infty\!dk\int_0^\infty\!dq\;kq\,f_kf_q\,L(k,q).\tag{4}
$$

## The result for a sharp sphere

We will need the zero-temperature integrals for a sphere of arbitrary radius $p$. Inserting $f_q=\Theta(p-q)$ in (3) gives

$$
\Sigma_0(k;p)=-\frac{e^2}{\pi}\left[p+\frac{p^2-k^2}{2k}\,L(k,p)\right],\tag{5}
$$

$$
\frac{\partial\Sigma_0}{\partial k}=\frac{e^2}{\pi}\left[\frac{p^2+k^2}{2k^2}\,L(k,p)-\frac pk\right].\tag{6}
$$

For $p=k_F$ this is the zero-temperature self-energy,

$$
\Sigma_x(k,0)=-\frac{e^2k_F}{\pi}\left[1+\frac{1-x^2}{2x}\ln\left|\frac{1+x}{1-x}\right|\right].
$$

It rises from $-2e^2k_F/\pi$ at $k=0$ to $-e^2k_F/\pi$ at $k_F$. Near $x=1$ its slope is $(e^2/\pi)[\ln(4/|1-x^2|)-1]$, which diverges logarithmically. The divergence arises when the logarithmic singularity of the kernel $L(k,q)$ at $q=k$ meets the step of $f_q$.

For the energy we need the integral in (4) over two spheres of radii $a$ and $b$:

$$
J(a,b)=\int_0^a\!dk\int_0^b\!dq\;kq\,L(k,q)=\frac18\left[2ab\,(a^2+b^2)-(a^2-b^2)^2L(a,b)\right].\tag{7}
$$

To verify the closed form, note that it vanishes for $a=0$ and for $b=0$, and that its mixed derivative is $ab\,L(a,b)$. Since $J(k_F,k_F)=k_F^4/2$, the exchange energy at zero temperature is

$$
E_x^0=-\frac{3e^2k_F}{4\pi}=-\frac32\,gE_F.\tag{8}
$$

In rydbergs this is −0.916$/r_s$.

## The Fermi function as an average over sharp spheres

The Fermi function is the integral of its own negative derivative from $\varepsilon_q$ to infinity. It can thus be written as a weighted average of step functions:

$$
f_q=\int du\;w(u)\,\Theta(\mu+k_BT\,u-\varepsilon_q),\qquad w(u)=\frac{1}{4\cosh^2(u/2)}.
$$

The weight $w$ is even and normalized to one, and we denote averages over it by $\langle\cdots\rangle$. Each value of $u$ corresponds to a sharp sphere of radius $p(u)$, with

$$
p^2=k_\mu^2\,(1+\tau u),\qquad \frac{\hbar^2k_\mu^2}{2m}=\mu,\qquad \tau=\frac{k_BT}{\mu}.
$$

For $u<-1/\tau$ the sphere is empty. These values have total weight less than $\exp(-1/\tau)$, so they contribute to no power of $\tau$, and we average each term of an expansion over the whole real line.

Equation (3) is linear in the occupation and (4) is bilinear. With two independent variables $u$ and $v$, both distributed according to $w$,

$$
\Sigma_x(k,T)=\big\langle\Sigma_0(k;p(u))\big\rangle,\qquad \frac{F_x}{E_x^0}=\frac{2}{k_F^4}\,\big\langle J(p(u),p(v))\big\rangle.\tag{9}
$$

The finite-temperature problem is now a matter of averaging the zero-temperature formulas.

### The averages we need

One integration by parts turns the moments of $w$ into Fermi integrals, which are expressed through the gamma function and the Riemann zeta function:

$$
\langle|u|^s\rangle=2\,\Gamma(s+1)\,(1-2^{1-s})\,\zeta(s).
$$

Set $s=2$, and separately differentiate at $s=0$ using $\zeta(0)=-\tfrac12$ and $\zeta'(0)=-\tfrac12\ln2\pi$. This gives

$$
\langle u^2\rangle=\frac{\pi^2}{3},\qquad \langle\ln|u|\rangle=\ln\frac\pi2-\gamma.\tag{10}
$$

The energy involves the difference $D=u-v$. With $\phi(u)=1/[\exp(u)+1]$, one has $\int\phi(u)[1-\phi(u-D)]\,du=D/[\exp(D)-1]$. Differentiating twice with respect to $D$ turns the left side into the convolution of $w$ with itself, so the distribution of $D$ is

$$
W(D)=\frac{d^2}{dD^2}\,\frac{D}{\exp(D)-1}.
$$

For $s>1$, two integrations by parts leave a Bose integral, and $\langle|D|^s\rangle=2(s-1)\,\Gamma(s+1)\,\zeta(s)$. Its value and its logarithmic derivative at $s=2$ are

$$
\langle D^2\rangle=\frac{2\pi^2}{3},\qquad \lambda\equiv\frac{\langle D^2\ln|D|\rangle}{\langle D^2\rangle}=\frac52-\gamma+\frac{\zeta'(2)}{\zeta(2)}.\tag{11}
$$

Numerically, $\lambda$ = 1.3528.

### The chemical potential

Fixed density requires $\langle p^3\rangle=k_F^3$, or $\langle(\mu/E_F+\theta u)^{3/2}\rangle=1$. To second order in $\theta$ this reads $\tfrac32(\mu/E_F-1)+\tfrac38\theta^2\langle u^2\rangle=0$. Hence

$$
\mu=E_F\left(1-\frac{\pi^2\theta^2}{12}\right),\qquad k_\mu=k_F\left(1-\frac{\pi^2\theta^2}{24}\right),\tag{12}
$$

and $\tau=\theta\,[1+O(\theta^2)]$.

## First correction to the self-energy

### Away from the Fermi surface

Suppose that $|1-x^2|\gg\theta$. Then the singular point $p=k$ lies far in the exponential tail of $w$, and we can expand $\Sigma_0$ in $y=p^2/k_F^2$ about $y=1$. From (12) and (10), $\langle y-1\rangle=-\pi^2\theta^2/12$ and $\langle(y-1)^2\rangle=\pi^2\theta^2/3$ to this order. The derivatives of (5) at $y=1$ are

$$
\frac{\partial\Sigma_0}{\partial y}=-\frac{e^2k_F}{\pi}\,\frac{L(x,1)}{2x},\qquad \frac{\partial^2\Sigma_0}{\partial y^2}=\frac{e^2k_F}{\pi}\,\frac{1}{2(1-x^2)}.
$$

The thermal shift $\delta\Sigma_x(k)=\Sigma_x(k,T)-\Sigma_x(k,0)$ is therefore

$$
\delta\Sigma_x(k)=\frac{e^2k_F}{\pi}\,\frac{\pi^2\theta^2}{12}\left[\frac{1}{1-x^2}+\frac{L(x,1)}{2x}\right].\tag{13}
$$

The first term in the bracket comes from the width of the Fermi edge and the second from the lowering of $\mu$. At the bottom of the band each equals one, so $\delta\Sigma_x(0)=(e^2k_F/\pi)\,\pi^2\theta^2/6$.

### At the Fermi surface

For $|1-x^2|$ of order $\theta$, the logarithm has to be averaged without being expanded. Put $k^2=k_\mu^2(1+\tau z)$, so that $z$ is the distance of $\varepsilon_k$ from $\mu$ in units of $k_BT$. The second form of $L$ gives

$$
L(k,p)=\ln\frac{4}{\tau|u-z|}+\frac\tau2\,(u+z)+O(\tau^2).\tag{14}
$$

Insert this in (6) and average. At fixed $z$ and to leading order,

$$
\frac{d\Sigma_x}{dk}=\frac{e^2}{\pi}\left[\ln\frac4\tau-1-\langle\ln|u-z|\rangle\right].\tag{15}
$$

A logarithm is integrable, so the slope is finite for every $z$. For $|z|\gg1$ the average tends to $\ln|z|$. Because $\tau|z|\simeq|1-x^2|$ there, (15) joins the zero-temperature slope. The divergence is thus rounded off over $|z|\lesssim1$, which is the interval $|k-k_F|\lesssim\theta k_F/2$.

At $z=0$ the terms of first order in $\tau$ omitted from (15) are odd in $u$ and average to zero. The point $k=k_F$ lies at $z\simeq\pi^2\theta/12$. Since $\langle\ln|u-z|\rangle$ is smooth and even in $z$, this displacement does not change the slope at first order in $\theta$. With (10) we obtain

$$
\boxed{\;\left.\frac{d\Sigma_x}{dk}\right|_{k_F}=\hbar v_F\,g\,\Lambda,\qquad \Lambda=\ln\frac{8}{\pi\theta}+\gamma-1\;}\tag{16}
$$

The first-order dispersion $\varepsilon_k+\Sigma_x(k)$ has the slope $\hbar v_F(1+g\Lambda)$ at $k_F$.

The value of the self-energy follows in the same way. At $z=0$, the bracket in (5) is $k_\mu[\sqrt{1+\tau u}+\tfrac12\tau u\,L]$. On inserting (14), the terms odd in $u$ drop out of the average, which becomes

$$
k_\mu\left[1-\frac{\tau^2\langle u^2\rangle}{8}+\frac{\tau^2\langle u^2\rangle}{4}\right]=k_\mu\left[1+\frac{\pi^2\tau^2}{24}\right].
$$

By (12) this equals $k_F$ through order $\theta^2$, so $\Sigma_x(k_\mu,T)=-e^2k_F/\pi$ to that order. Moving from $k_\mu$ to $k_F$ adds the slope (16) times $k_F-k_\mu$:

$$
\delta\Sigma_x(k_F)=\frac{e^2k_F}{\pi}\,\frac{\pi^2\theta^2}{24}\,\Lambda.\tag{17}
$$

## First correction to the exchange energy

In (7), put $a^2=k_\mu^2(1+\tau u)$ and $b^2=k_\mu^2(1+\tau v)$, and write $\sigma=u+v$ alongside $D=u-v$. Through second order in $\tau$, the two terms of $J$ are

$$
2ab\,(a^2+b^2)=k_\mu^4\left[4+4\tau\sigma+\tau^2\sigma^2-\tfrac12\tau^2D^2\right],
$$

$$
(a^2-b^2)^2L(a,b)=k_\mu^4\,\tau^2D^2\ln\frac{4}{\tau|D|}.
$$

Because $w$ is even, $\langle\sigma\rangle=0$ and $\langle\sigma^2\rangle=\langle D^2\rangle=2\pi^2/3$. Using (11) for the logarithmic term,

$$
\frac{2\langle J\rangle}{k_\mu^4}=1+\frac{\pi^2\tau^2}{12}-\frac{\pi^2\tau^2}{6}\left(\ln\frac4\tau-\lambda\right).
$$

The terms of third order change sign under $(u,v)\to(-u,-v)$ and average to zero. To return to fixed density, multiply by $k_\mu^4/k_F^4=1-\pi^2\theta^2/6$. Equation (9) then gives

$$
\boxed{\;F_x=E_x^0\left[1-\frac{\pi^2\theta^2}{6}\left(B+\frac12\right)\right],\qquad B=\ln\frac4\theta-\lambda\;}\tag{18}
$$

with a remainder of order $\theta^4\ln\theta$. Since $E_x^0$ is negative, heating makes the exchange free energy less negative. The logarithm comes from the term $(a^2-b^2)^2L$ in (7), which is not analytic where the two radii coincide.

At $T>0$ the free energy and the energy differ. The first-order entropy is $S_x=-\partial F_x/\partial T$ at fixed $n$. Using (8), and dividing by the Sommerfeld entropy of the free gas, $S_0=\pi^2k_B\theta/2$, we find

$$
\frac{S_x}{S_0}=-gB.\tag{19}
$$

The coefficient of $\ln(1/\theta)$ here agrees with (16): the Sommerfeld entropy is inversely proportional to the slope of the dispersion, and $1/(1+g\Lambda)=1-g\Lambda$ to first order in $g$.

The first-order term of the internal energy is $E_x=F_x+TS_x$, or

$$
E_x=E_x^0\left[1+\frac{\pi^2\theta^2}{6}\left(B-\frac12\right)\right].\tag{20}
$$

Its thermal correction has the opposite sign to that of $F_x$. To first order, the mean interaction energy is $e^2\,\partial F_x/\partial e^2=F_x$. The remaining part $TS_x$ of $E_x$ is therefore the change in mean kinetic energy that the interaction produces at fixed $T$ and $n$.

## Size at the density of aluminium

We represent aluminium by the electron gas with $r_s$ = 2.07; the numbers below are those of this model. The Fermi wave number is $k_F$ = 1.75 Å⁻¹, the Fermi energy is $E_F$ = 11.7 eV, and $E_F/k_B$ = 1.36 × 10⁵ K. The coupling is $g$ = 0.343. At zero temperature, $\Sigma_x(0)$ = −16.1 eV, $\Sigma_x(k_F)$ = −8.03 eV and $E_x^0$ = −6.02 eV.

The table gives the corrections at three temperatures, all at the same density.

| Quantity | Equation | 30 K | 293 K | 900 K |
|---|---|---|---|---|
| $\theta$ | definition | 2.21 × 10⁻⁴ | 0.00216 | 0.00663 |
| $\delta\Sigma_x(0)$ in meV | (13) | 6.45 × 10⁻⁴ | 0.0616 | 0.581 |
| $\delta\Sigma_x(k_F)$ in meV | (17) | 0.00144 | 0.102 | 0.803 |
| $F_x-E_x^0$ in meV | (18) | 0.00433 | 0.308 | 2.42 |
| $E_x-E_x^0$ in meV | (20) | −0.00385 | −0.262 | −1.98 |
| Exchange slope at $k_F$ over $\hbar v_F$ | (16) | 3.07 | 2.28 | 1.90 |
| $S_x/S_0$ | (19) | −2.90 | −2.12 | −1.73 |

**The energies change little.** At 293 K all four energy shifts in the table are below 1 meV in magnitude. The exchange free energy differs from its zero-temperature value by the fraction 5.12 × 10⁻⁵.

Temperature can also act through the density. If the gas follows the thermal expansion of the metal at fixed electron number, $r_s$ is proportional to the linear dimension of the sample. Since $E_x^0\propto1/r_s$, its magnitude then falls at a relative rate equal to the linear expansion coefficient. The compiled value for aluminium at 293 K is 23.1 ppm/K (Kaye and Laby Online, NPL). The corresponding rate from the smearing of the Fermi edge follows from (18):

$$
\frac{1}{|E_x^0|}\left(\frac{\partial F_x}{\partial T}\right)_n=\frac{\pi^2\theta^2B}{3T}.
$$

At the same temperature this is 0.323 ppm/K. Both effects make $F_x$ less negative, and the rate due to expansion is larger by a factor of 72.

**The slope is finite but remains large.** At 293 K the divergence is rounded over a distance from $k_F$ of about 0.0011 times $k_F$, and $\Lambda$ = 6.65. The first-order dispersion is then 3.28 times as steep at $k_F$ as the free one. A tenfold rise in temperature lowers $g\Lambda$ by $g\ln10$ = 0.79, and the exchange slope exceeds $\hbar v_F$ at all three temperatures in the table.

**The entropy correction exceeds the free entropy.** By (19), the size of the first-order entropy relative to the zeroth-order one is $gB$, which grows without bound as $T\to0$ at any fixed $g$. With these low-temperature forms, $gB>1$ whenever

$$
\theta<\theta^*=4\exp\left(-\lambda-\frac1g\right).
$$

For $r_s$ = 2.07 this gives $\theta^*$ = 0.056, or a temperature of 7600 K. At each temperature in the table the sum $S_0+S_x$ is negative, whereas the entropy of a quantum system cannot be. Equations (16) to (20) give the terms of order $e^2$ for the uniform gas at $\theta\ll1$; at this density and these temperatures, the entropy of the interacting gas requires terms beyond that order.